**Point-contact radius from a resistance slope**

The program tests \(a=S(d\rho/dT)/(2\,dR/dT)\), where \(a\) is the radius, \(\rho\) the resistivity, \(R\) the contact resistance and \(S\) a slope factor that depends on \(a/l\), with \(l\) the mean free path. Setting \(S=1\) gives 10 nm for the stated copper slopes. The program asserts that quadrature of the Maxwell current reproduces the potential drop, and that the Sharvin formula agrees with the angular flux integral. It also asserts the value of the solid-angle integral behind the ballistic limit \(\Gamma=64/(9\pi^2)\), and compares that limit with random flights at \(a/l=0.01\), within a 15% tolerance. The flights assume isotropic scattering. For clean copper they then give \(S=0.784\pm0.005\), where the error is only statistical, and a radius of about 7.8 nm. The temperature slope of copper comes from phonon scattering, which need not be isotropic, and its angular dependence can change the inferred radius by several nanometres. A repeat with a larger stopping distance and a new seed shifts \(S\) by 0.009, within the asserted statistical tolerance. For a disordered contact \(S\) rises to \(0.94\pm0.01\), which brings the radius to about 9.4 nm.

## Numerical verification

```python
"""Radius of a copper point contact from the temperature slope of its resistance.
Result under test: R = 4 rho l/(3 pi a^2) + Gamma rho/(2a), with rho*l constant.
With Gamma = 1 the radius is a = (d rho/dT)/(2 dR/dT).  In general
a = S (d rho/dT)/(2 dR/dT), where S = d(x Gamma)/dx and x = a/l.
a: radius of opening, l: mean free path, rho: resistivity, R: resistance.
Random flights solve the linear Boltzmann equation with isotropic scattering.
Both half-spaces are folded onto z > 0; a sign records the side of the wall.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi


def maxwell_side_drop(r0):
    """Potential at radius r0 in the opening for a = rho = I = 1, one side."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    q = 0.5 * (nodes + 1)
    wq = 0.5 * weights
    angle = 2 * pi * (np.arange(400) + 0.5) / 400
    edge = -r0 * np.cos(angle) + np.sqrt(1 - (r0 * np.sin(angle))**2)
    s = edge[:, None] * (1 - q**2)
    radius2 = r0**2 + s**2 + 2 * r0 * s * np.cos(angle)[:, None]
    density = 1 / (2 * pi * np.sqrt(1 - radius2))
    inner = np.sum(density * 2 * edge[:, None] * q * wq, axis=1)
    return np.mean(inner)


def solid_angle_square_integral():
    """Integral of Omega^2 over a half-space, unit disk, spheroidal grid."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    t = 0.5 * (nodes + 1)
    wt = 0.5 * weights
    phi = 2 * pi * (np.arange(1600) + 0.5) / 1600
    total = 0.0
    for ti, wi in zip(t, wt):
        u = ti / (1 - ti)
        z = (u * t)[:, None]
        r = np.sqrt((1 + u**2) * (1 - t**2))[:, None]
        d2 = 1 + r**2 - 2 * r * np.cos(phi)
        kernel = (1 - z / np.sqrt(z**2 + d2)) * (1 - r * np.cos(phi)) / d2
        omega = 2 * pi * np.mean(kernel, axis=1)
        volume = 2 * pi * (u**2 + t**2) / (1 - ti)**2
        total += wi * np.sum(wt * volume * omega**2)
    return total


def resistance_ratio(x, count, reach, seed):
    """R/R_Sharvin and its standard error for a/l = x (lengths in units of a)."""
    rng = np.random.default_rng(seed)
    free_path = 1 / x
    stop2 = (reach * max(free_path, 1.0))**2
    px = np.sqrt(rng.random(count))
    py = np.zeros(count)
    pz = np.zeros(count)
    sign = np.ones(count)
    cosine = np.sqrt(rng.random(count))     # flux-weighted launch
    sum_sign = 0.0
    sum_sign_over_r = 0.0
    while px.size:
        step = free_path * rng.standard_exponential(px.size)
        phi = 2 * pi * rng.random(px.size)
        side = step * np.sqrt(1 - cosine**2)
        dx = side * np.cos(phi)
        dy = side * np.sin(phi)
        nz = pz + step * cosine
        hit = np.flatnonzero(nz < 0)
        part = pz[hit] / (pz[hit] - nz[hit])
        cross2 = (px[hit] + part * dx[hit])**2 + (py[hit] + part * dy[hit])**2
        sign[hit[cross2 < 1]] *= -1          # passed through the opening
        px = px + dx
        py = py + dy
        pz = np.abs(nz)
        r2 = px**2 + py**2 + pz**2
        done = r2 > stop2
        sum_sign += sign[done].sum()
        sum_sign_over_r += (sign[done] / np.sqrt(r2[done])).sum()
        keep = ~done
        px, py, pz, sign = px[keep], py[keep], pz[keep], sign[keep]
        cosine = 2 * rng.random(px.size) - 1
    mean_sign = sum_sign / count
    # beyond the stopping distance the potential falls as 1/r
    g = mean_sign / (1 + 0.75 * x * sum_sign_over_r / count)
    error = np.sqrt((1 - mean_sign**2) / count)
    return 1 / g, error / g**2


def slope_factor(x1, x2, count, reach, seed):
    f1, e1 = resistance_ratio(x1, count, reach, seed)
    f2, e2 = resistance_ratio(x2, count, reach, seed + 1)
    scale = (3 * pi / 8) * (x2 - x1)
    return (f2 - f1) / scale, np.hypot(e1, e2) / scale


# inputs: the two slopes are given, the others are rough values for copper
rho_slope = 6.8e-11
R_slope = 3.4e-3
temperature = 295.0
rho = 1.7e-8
density = 8.5e28
expansion = 1.7e-5
bias = 1e-3

# simple model, tested through the potential of the Maxwell current
a_simple = rho_slope / (2 * R_slope)
drops = np.array([maxwell_side_drop(r) for r in (0.0, 0.4, 0.8)])
assert np.allclose(drops, 0.25, rtol=1e-4)
slope_back = 2 * drops.mean() * rho_slope / a_simple
assert abs(slope_back / R_slope - 1) < 1e-4
assert abs(a_simple - 10e-9) < 1e-12

# Sharvin term from the one-way flux over the Fermi sphere
e, hbar, mass, kB = const.e, const.hbar, const.m_e, const.k
kF = (3 * pi**2 * density)**(1 / 3)
vF = hbar * kF / mass
EF = (hbar * kF)**2 / (2 * mass)
states = mass * kF / (pi**2 * hbar**2)
rho_l = mass * vF / (density * e**2)
path = rho_l / rho
half_flux = quad(lambda c: 0.5 * c, 0, 1)[0]
R_flux = 1 / (e**2 * states * vF * half_flux * pi * a_simple**2)
R_sharvin = 4 * rho_l / (3 * pi * a_simple**2)
assert abs(R_flux / R_sharvin - 1) < 1e-9
R_maxwell = rho / (2 * a_simple)

# ballistic limit of the Maxwell prefactor
omega_integral = solid_angle_square_integral()
assert abs(omega_integral / (16 * pi**2 / 3) - 1) < 2e-3
gamma_quadrature = 4 * omega_integral / (3 * pi**4)
gamma_ballistic = 64 / (9 * pi**2)
x_small = 0.01
f_small, e_small = resistance_ratio(x_small, 400000, 4, 11)
gamma_small = (f_small - 1) / (3 * pi / 8 * x_small)
gamma_small_error = e_small / (3 * pi / 8 * x_small)
# tolerance: sampling noise plus the next order in a/l
assert abs(gamma_small / gamma_ballistic - 1) < 0.15

# slope factor of the clean contact, with a changed stopping distance and seed
S, S_error = slope_factor(0.1, 0.3, 800000, 4, 21)
S_repeat, S_repeat_error = slope_factor(0.1, 0.3, 300000, 6, 31)
assert abs(S - S_repeat) < 4 * np.hypot(S_error, S_repeat_error)
assert 0.70 < S < 1.0
a_clean = S * a_simple
x_clean = a_clean / path
assert 0.1 < x_clean < 0.3
f_clean, f_clean_error = resistance_ratio(x_clean, 400000, 4, 41)
R_clean = f_clean * 4 * rho_l / (3 * pi * a_clean**2)

# disordered contact: short mean free path
S_dirty, S_dirty_error = slope_factor(0.8, 1.6, 400000, 4, 51)
assert S_dirty > S
a_dirty = S_dirty * a_simple
path_dirty = a_dirty / 1.2

# neglected effects, as fractions of the measured slope or in kelvin
expansion_share = 2 * expansion * R_sharvin / R_slope
smearing_slope = R_sharvin * pi**2 / 6 * kB**2 * temperature / EF**2
smearing_share = smearing_slope / R_slope
lorenz = pi**2 / 3 * (kB / e)**2
heating = np.sqrt(temperature**2 + bias**2 / (4 * lorenz)) - temperature
assert expansion_share < 0.1 and smearing_share < 1e-3 and heating < 1

print(f"resistivity slope (given): {rho_slope:.2e} ohm m/K")
print(f"resistance slope (given): {R_slope*1e3:.2f} milliohm/K")
print(f"temperature: {temperature:.0f} K")
print(f"copper resistivity (rough): {rho:.2e} ohm m")
print(f"electron density (rough): {density:.2e} m^-3")
print(f"linear expansion (rough): {expansion:.2e} 1/K")
print(f"simple radius, Gamma = 1: {a_simple*1e9:.2f} nm")
print(f"simple diameter: {2*a_simple*1e9:.2f} nm")
print(f"Maxwell drop per side, rho I/a units: {drops.mean():.5f}")
print(f"slope recomputed from potential: {slope_back*1e3:.4f} milliohm/K")
print(f"rho times l: {rho_l:.3e} ohm m^2")
print(f"mean free path: {path*1e9:.1f} nm")
print(f"a/l at simple radius: {a_simple/path:.3f}")
print(f"Sharvin term at simple radius: {R_sharvin:.3f} ohm")
print(f"Maxwell term at simple radius: {R_maxwell:.3f} ohm")
print(f"total in simple model: {R_sharvin+R_maxwell:.3f} ohm")
print(f"integral of Omega^2 / a^3, quadrature: {omega_integral:.3f}")
print(f"integral of Omega^2 / a^3, formula: {16*pi**2/3:.3f}")
print(f"ballistic Gamma, quadrature: {gamma_quadrature:.4f}")
print(f"ballistic Gamma, formula: {gamma_ballistic:.4f}")
print(f"Gamma from flights at a/l = {x_small}: {gamma_small:.3f}")
print(f"standard error of that Gamma: {gamma_small_error:.3f}")
print(f"slope factor S, a/l from 0.1 to 0.3: {S:.3f}")
print(f"standard error of S: {S_error:.3f}")
print(f"S with stop at 6 l instead of 4 l, new seed: {S_repeat:.3f}")
print(f"standard error of repeated S: {S_repeat_error:.3f}")
print(f"shift of S in convergence test: {S_repeat-S:+.3f}")
print(f"corrected radius, clean copper: {a_clean*1e9:.2f} nm")
print(f"standard error of radius: {S_error*a_simple*1e9:.2f} nm")
print(f"a/l at corrected radius: {x_clean:.3f}")
print(f"R/R_Sharvin at corrected radius: {f_clean:.4f}")
print(f"standard error of that ratio: {f_clean_error:.4f}")
print(f"total resistance at corrected radius: {R_clean:.2f} ohm")
print(f"simple radius / corrected radius: {a_simple/a_clean:.3f}")
print(f"S, disordered, a/l from 0.8 to 1.6: {S_dirty:.3f}")
print(f"standard error of disordered S: {S_dirty_error:.3f}")
print(f"radius for disordered contact: {a_dirty*1e9:.2f} nm")
print(f"its mean free path at a/l = 1.2: {path_dirty*1e9:.1f} nm")
print(f"expansion at fixed a, share of slope: {100*expansion_share:.2f} %")
print(f"thermal smearing, share of slope: {100*smearing_share:.1e} %")
print(f"bias for heating estimate: {bias*1e3:.1f} mV")
print(f"heating at that bias: {heating:.4f} K")
print("checks complete")
```

It prints:

```
resistivity slope (given): 6.80e-11 ohm m/K
resistance slope (given): 3.40 milliohm/K
temperature: 295 K
copper resistivity (rough): 1.70e-08 ohm m
electron density (rough): 8.50e+28 m^-3
linear expansion (rough): 1.70e-05 1/K
simple radius, Gamma = 1: 10.00 nm
simple diameter: 20.00 nm
Maxwell drop per side, rho I/a units: 0.25000
slope recomputed from potential: 3.4000 milliohm/K
rho times l: 6.574e-16 ohm m^2
mean free path: 38.7 nm
a/l at simple radius: 0.259
Sharvin term at simple radius: 2.790 ohm
Maxwell term at simple radius: 0.850 ohm
total in simple model: 3.640 ohm
integral of Omega^2 / a^3, quadrature: 52.638
integral of Omega^2 / a^3, formula: 52.638
ballistic Gamma, quadrature: 0.7205
ballistic Gamma, formula: 0.7205
Gamma from flights at a/l = 0.01: 0.708
standard error of that Gamma: 0.018
slope factor S, a/l from 0.1 to 0.3: 0.784
standard error of S: 0.005
S with stop at 6 l instead of 4 l, new seed: 0.793
standard error of repeated S: 0.008
shift of S in convergence test: +0.009
corrected radius, clean copper: 7.84 nm
standard error of radius: 0.05 nm
a/l at corrected radius: 0.203
R/R_Sharvin at corrected radius: 1.1809
standard error of that ratio: 0.0012
total resistance at corrected radius: 5.37 ohm
simple radius / corrected radius: 1.276
S, disordered, a/l from 0.8 to 1.6: 0.938
standard error of disordered S: 0.012
radius for disordered contact: 9.38 nm
its mean free path at a/l = 1.2: 7.8 nm
expansion at fixed a, share of slope: 2.79 %
thermal smearing, share of slope: 6.0e-03 %
bias for heating estimate: 1.0 mV
heating at that bias: 0.0173 K
checks complete
```
